# Mean-Field and Bethe Critical Temperatures of Three Cubic Ising Ferromagnets: test program

```python
"""Critical temperature of the ferromagnetic Ising model, E = -J sum s_i s_j
(each nearest-neighbour pair once, s = +1 or -1), on sc, bcc and fcc lattices.
Results under test, with z the coordination number and T meaning kT/J:
    mean field  Tc = z
    Bethe       Tc = 1/artanh(1/(z-1)) = 2/ln(z/(z-2))
    true Tc <= Bethe Tc < mean-field Tc
The accepted Tc values are inputs, checked here by cluster Monte Carlo.
t = tanh(1/T); m = magnetization per spin; h, b = fields divided by kT.
"""
from itertools import product
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

ACCEPTED = {"sc": 4.51, "bcc": 6.35, "fcc": 9.80}
SQUARED_STEP = {"sc": 1, "bcc": 3, "fcc": 2}
BOX_CELLS = {"sc": (6, 12), "bcc": (5, 10), "fcc": (4, 8)}
WALK_STEPS = 6
J_MEV = 10.0


def neighbour_vectors(name):
    return [v for v in product((-1, 0, 1), repeat=3)
            if sum(x * x for x in v) == SQUARED_STEP[name]]


def periodic_bonds(name, cells):
    """Bond list and number of sites of a periodic cubic box."""
    period = cells if name == "sc" else 2 * cells
    sites = list(product(range(period), repeat=3))
    if name == "bcc":
        sites = [p for p in sites if p[0] % 2 == p[1] % 2 == p[2] % 2]
    if name == "fcc":
        sites = [p for p in sites if sum(p) % 2 == 0]
    index = {p: i for i, p in enumerate(sites)}
    half = [v for v in neighbour_vectors(name) if v > (0, 0, 0)]
    bonds = [(index[p], index[tuple((a + d) % period for a, d in zip(p, v))])
             for p in sites for v in half]
    return np.array(bonds), len(sites)


def cluster_run(bonds, n_sites, T, copies, sweeps, rng, warm=100):
    """Swendsen-Wang sampling of independent copies of one lattice.
    Records open-bond number and m^2, m^4 averaged over cluster signs."""
    p_open = 1.0 - np.exp(-2.0 / T)
    shift = np.repeat(np.arange(copies) * n_sites, len(bonds))
    first = (np.tile(bonds[:, 0], copies) + shift).astype(np.int32)
    second = (np.tile(bonds[:, 1], copies) + shift).astype(np.int32)
    copy_of_site = np.repeat(np.arange(copies), n_sites)
    copy_of_bond = np.repeat(np.arange(copies), len(bonds))
    total = n_sites * copies
    spins = np.ones(total, dtype=int)
    records = []
    for sweep in range(sweeps + warm):
        is_open = (spins[first] == spins[second]) \
            & (rng.random(first.size) < p_open)
        a, c = first[is_open], second[is_open]
        graph = coo_matrix((np.ones(a.size), (a, c)), shape=(total, total))
        count, label = connected_components(graph, directed=False)
        spins = rng.integers(0, 2, count)[label]
        if sweep >= warm:
            size = np.bincount(label, minlength=count).astype(float)
            owner = np.zeros(count, dtype=int)
            owner[label] = copy_of_site
            s2 = np.bincount(owner, size**2, copies)
            s4 = np.bincount(owner, size**4, copies)
            n_open = np.bincount(copy_of_bond[is_open], minlength=copies)
            records.append((n_open, s2 / n_sites**2,
                            (3 * s2**2 - 2 * s4) / n_sites**4))
    return np.array(records, dtype=float)


def binder(records, T_run, T):
    """Binder ratio at T from a run at T_run, reweighted by open bonds."""
    n_open, m2, m4 = records[:, 0], records[:, 1], records[:, 2]
    slope = np.log(np.expm1(2.0 / T) / np.expm1(2.0 / T_run))
    weight = np.exp(slope * (n_open - n_open.mean()))
    weight /= weight.sum()
    return 1.0 - (weight * m4).sum() / (3.0 * (weight * m2).sum()**2)


def crossing(small, large, T_run):
    def difference(T):
        return binder(large, T_run, T) - binder(small, T_run, T)
    return brentq(difference, 0.98 * T_run, 1.02 * T_run)


def crossing_with_error(small, large, T_run, blocks=10):
    parts_s = np.array_split(np.arange(len(small)), blocks)
    parts_l = np.array_split(np.arange(len(large)), blocks)
    left_out = np.array([crossing(np.delete(small, i, axis=0),
                                  np.delete(large, j, axis=0), T_run)
                         for i, j in zip(parts_s, parts_l)])
    spread = ((left_out - left_out.mean())**2).sum()
    return crossing(small, large, T_run), np.sqrt(spread * (blocks - 1) / blocks)


def mean_field_minimum(z, T):
    """Magnetization minimizing the free energy of independent spins."""
    m = np.linspace(0.0, 0.999, 1000)
    up, down = (1 + m) / 2, (1 - m) / 2
    entropy = -up * np.log(up) - down * np.log(down)
    return m[np.argmin(-z * m**2 / 2 - T * entropy)]


def shell_states(z):
    codes = np.arange(2**(z + 1))[:, None]
    spins = 2 * ((codes >> np.arange(z + 1)) & 1) - 1
    return spins[:, 0], spins[:, 1], spins[:, 1:].sum(axis=1)


def cluster_difference(states, T, h):
    """Centre minus shell magnetization, summed over all cluster states."""
    centre, one_shell, shell_sum = states
    exponent = centre * shell_sum / T + h * shell_sum
    weight = np.exp(exponent - exponent.max())
    return (weight * (centre - one_shell)).sum() / weight.sum()


def bethe_magnetization(z, T, b):
    """Iterated tree recursion with a reduced field b on every spin."""
    t, h = np.tanh(1.0 / T), b
    for _ in range(3000):
        h = b + (z - 1) * np.arctanh(t * np.tanh(h))
    return np.tanh(b + z * np.arctanh(t * np.tanh(h)))


def count_walks(vectors, site, visited, steps):
    """Self-avoiding continuations of a walk by a given number of steps."""
    x, y, w = site
    free = [q for q in ((x + d[0], y + d[1], w + d[2]) for d in vectors)
            if q not in visited]
    if steps == 1:
        return len(free)
    return sum(count_walks(vectors, q, visited | {q}, steps - 1) for q in free)


rng = np.random.default_rng(20)

# Eight spins on the corners of a cube: exact sums over all 256 states.
corners = list(product((0, 1), repeat=3))
cube_bonds = np.array([(i, j) for i in range(8) for j in range(i + 1, 8)
                       if sum(a != c for a, c in zip(corners[i], corners[j])) == 1])
cube_neighbours = [[int(c if a == i else a) for a, c in cube_bonds if i in (a, c)]
                   for i in range(8)]
cube_states = np.array(list(product((-1, 1), repeat=8)))
cube_pairs = (cube_states[:, cube_bonds[:, 0]]
              * cube_states[:, cube_bonds[:, 1]]).sum(axis=1)


def path_sum(site, visited, t):
    return 1.0 + t * sum(path_sum(q, visited | {q}, t)
                         for q in cube_neighbours[site] if q not in visited)


for T in (1.0, 2.0, 4.0, 8.0):
    weight = np.exp(cube_pairs / T)
    weight /= weight.sum()
    cube_exact = (weight * cube_states[:, 0] * cube_states.sum(axis=1)).sum()
    cube_bound = path_sum(0, frozenset([0]), np.tanh(1.0 / T))
    assert cube_exact <= cube_bound
    if T == 4.0:
        cube_example = (T, cube_exact, cube_bound)

# The sampler and its reweighting against the exact cube result.
weight = np.exp(cube_pairs / 2.0)
weight /= weight.sum()
m_cube = cube_states.mean(axis=1)
exact_U = 1 - (weight * m_cube**4).sum() / (3 * (weight * m_cube**2).sum()**2)
cube_run = cluster_run(cube_bonds, 8, 2.1, 200, 400, rng)
sampled_U = binder(cube_run, 2.1, 2.0)
assert abs(sampled_U - exact_U) < 0.01  # sampling noise is a few 0.001

results = {}
for name, accepted in ACCEPTED.items():
    vectors = neighbour_vectors(name)
    z = len(vectors)
    mean_field = float(z)
    bethe = 2.0 / np.log(z / (z - 2.0))

    assert mean_field_minimum(z, 0.999 * mean_field) > 0.03
    assert mean_field_minimum(z, 1.001 * mean_field) == 0.0

    states = shell_states(z)
    enumerated = brentq(lambda T: cluster_difference(states, T, 1e-3),
                        0.5 * z, 1.2 * z)
    assert abs(enumerated - bethe) < 1e-4 * bethe  # finite-field error
    assert cluster_difference(states, 0.95 * bethe, 0.01) > 0
    assert cluster_difference(states, 0.95 * bethe, 5.0) < 0
    assert all(cluster_difference(states, 1.05 * bethe, h) < 0
               for h in np.linspace(0.01, 5.0, 40))

    t_above = np.tanh(1.0 / (1.1 * bethe))
    response = bethe_magnetization(z, 1.1 * bethe, 1e-6) / 1e-6
    predicted = (1 + t_above) / (1 - (z - 1) * t_above)
    assert abs(response / predicted - 1) < 1e-5
    assert bethe_magnetization(z, 0.95 * bethe, 1e-6) > 0.1

    # All first steps are equivalent, so one first step is enough.
    start = frozenset([(0, 0, 0), vectors[0]])
    walks = count_walks(vectors, vectors[0], start, WALK_STEPS - 1)
    growth = walks**(1.0 / (WALK_STEPS - 1))
    walk_bound = 1.0 / np.arctanh(1.0 / growth)
    triangles = sum(tuple(a - c for a, c in zip(u, v)) in vectors
                    for i, u in enumerate(vectors) for v in vectors[:i])
    assert accepted < walk_bound < bethe < z - 1 < mean_field

    runs = []
    for cells, copies, sweeps in zip(BOX_CELLS[name], (8, 1), (800, 3000)):
        bonds, n_sites = periodic_bonds(name, cells)
        assert np.all(np.bincount(bonds.ravel()) == z)
        runs.append(cluster_run(bonds, n_sites, accepted, copies, sweeps, rng))
    simulated, error = crossing_with_error(runs[0], runs[1], accepted)
    # Allows for sampling noise and the small boxes; Bethe is 9 % or more away.
    assert abs(simulated / accepted - 1) < 0.015

    results[name] = dict(z=z, mf=mean_field, bethe=bethe, acc=accepted,
                         mf_err=100 * (mean_field / accepted - 1),
                         bethe_err=100 * (bethe / accepted - 1),
                         walks=walks, free=(z - 1)**(WALK_STEPS - 1),
                         growth=growth, bound=walk_bound, triangles=triangles,
                         drop=100 * (1 - walk_bound / bethe),
                         sim=simulated, sim_err=error)

sc, bcc, fcc = (results[n] for n in ("sc", "bcc", "fcc"))
assert sc["mf_err"] > bcc["mf_err"] > fcc["mf_err"]
assert fcc["bethe_err"] > max(sc["bethe_err"], bcc["bethe_err"])
assert fcc["drop"] > max(sc["drop"], bcc["drop"])
assert fcc["triangles"] > 0 and sc["triangles"] == bcc["triangles"] == 0

kelvin = J_MEV * 1e-3 * constants.e / constants.k
print(f"model coupling J = {J_MEV:.1f} meV; J/k = {kelvin:.2f} K")
for name, r in results.items():
    print(f"{name}: coordination number z = {r['z']}")
    print(f"  kTc/J mean field = {r['mf']:.2f}")
    print(f"  kTc/J Bethe = {r['bethe']:.4f}")
    print(f"  kTc/J accepted (input) = {r['acc']:.2f}")
    print(f"  mean-field excess = {r['mf_err']:.1f} %")
    print(f"  Bethe excess = {r['bethe_err']:.1f} %")
    print(f"  Bethe t at Tc = {np.tanh(1 / r['bethe']):.4f}")
    print(f"  triangles through one site = {r['triangles']}")
    print(f"  {WALK_STEPS}-step walks, first step fixed = {r['walks']}")
    print(f"  same count without loops = {r['free']}")
    print(f"  walk growth factor = {r['growth']:.3f}")
    print(f"  kTc/J upper bound from walks = {r['bound']:.3f}")
    print(f"  bound below Bethe by {r['drop']:.1f} %")
    print(f"  kTc/J simulated = {r['sim']:.3f} +/- {r['sim_err']:.3f}")
    print(f"  Tc mean field, Bethe, accepted = {r['mf'] * kelvin:.0f}, "
          f"{r['bethe'] * kelvin:.0f}, {r['acc'] * kelvin:.0f} K")
print(f"cube at kT/J = {cube_example[0]:.1f}: correlation sum "
      f"= {cube_example[1]:.4f}")
print(f"cube path bound = {cube_example[2]:.4f}")
print(f"cube Binder ratio at kT/J = 2: exact {exact_U:.4f}, "
      f"sampled {sampled_U:.4f}")
print("finished without a failed check")
```

It prints:

```
model coupling J = 10.0 meV; J/k = 116.05 K
sc: coordination number z = 6
  kTc/J mean field = 6.00
  kTc/J Bethe = 4.9326
  kTc/J accepted (input) = 4.51
  mean-field excess = 33.0 %
  Bethe excess = 9.4 %
  Bethe t at Tc = 0.2000
  triangles through one site = 0
  6-step walks, first step fixed = 2821
  same count without loops = 3125
  walk growth factor = 4.899
  kTc/J upper bound from walks = 4.830
  bound below Bethe by 2.1 %
  kTc/J simulated = 4.501 +/- 0.007
  Tc mean field, Bethe, accepted = 696, 572, 523 K
bcc: coordination number z = 8
  kTc/J mean field = 8.00
  kTc/J Bethe = 6.9521
  kTc/J accepted (input) = 6.35
  mean-field excess = 26.0 %
  Bethe excess = 9.5 %
  Bethe t at Tc = 0.1429
  triangles through one site = 0
  6-step walks, first step fixed = 15007
  same count without loops = 16807
  walk growth factor = 6.843
  kTc/J upper bound from walks = 6.794
  bound below Bethe by 2.3 %
  kTc/J simulated = 6.338 +/- 0.009
  Tc mean field, Bethe, accepted = 928, 807, 737 K
fcc: coordination number z = 12
  kTc/J mean field = 12.00
  kTc/J Bethe = 10.9696
  kTc/J accepted (input) = 9.80
  mean-field excess = 22.4 %
  Bethe excess = 11.9 %
  Bethe t at Tc = 0.0909
  triangles through one site = 24
  6-step walks, first step fixed = 131143
  same count without loops = 161051
  walk growth factor = 10.557
  kTc/J upper bound from walks = 10.526
  bound below Bethe by 4.0 %
  kTc/J simulated = 9.780 +/- 0.017
  Tc mean field, Bethe, accepted = 1393, 1273, 1137 K
cube at kT/J = 4.0: correlation sum = 2.3514
cube path bound = 2.3683
cube Binder ratio at kT/J = 2: exact 0.5625, sampled 0.5615
finished without a failed check
```
